# Through-Port Response and Resonant Null of a Lossy Add-Drop Ring: test program

```python
# Through port of a lossy add-drop ring, tested against a linear field network.
# Result under test: S = (t1 - t2*a*e^(i phi)) / (1 - t1*t2*a*e^(i phi)),
# with a resonant null if and only if t1 = t2*a.
# t1, t2: field self-coupling of input and drop couplers; k1, k2: cross-coupling.
# a: round-trip field transmission of the ring guide; phi: round-trip phase.
# Time factor exp(-i omega t); squared field magnitude is power; unit input.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import h, c

rng = np.random.default_rng(4)


def coupler(t):
    k = np.sqrt(1 - t**2)
    return np.array([[t, 1j * k], [1j * k, t]])


def network(c1, c2, arc1, arc2, r=0.0):
    """Solve all port and ring fields, including both circulation directions.

    Order: through, ring after coupler 1, drop, ring after coupler 2,
    then the same four fields for the reverse circulation.
    A lossless reflector of field reflectivity r sits just before coupler 2.
    """
    m = np.zeros((8, 8), complex)
    source = np.zeros(8, complex)
    tau = np.sqrt(1 - r**2)
    for j in range(2):
        source[j] = c1[j, 0]
        m[j, 3] = c1[j, 1] * arc2
        m[2 + j, 1] = c2[j, 1] * tau * arc1
        m[2 + j, 7] = c2[j, 1] * 1j * r
        m[4 + j, 7] = c1[j, 1] * arc1 * tau
        m[4 + j, 1] = c1[j, 1] * 1j * r * arc1**2
        m[6 + j, 5] = c2[j, 1] * arc2
    return np.linalg.solve(np.eye(8) - m, source)


def half_ring(c1, c2, a, phi, r=0.0):
    arc = np.sqrt(a) * np.exp(0.5j * phi)
    return network(c1, c2, arc, arc, r)


def formula(t1, t2, a, phi):
    x = t2 * a * np.exp(1j * phi)
    return (t1 - x) / (1 - t1 * x)


def db(power):
    return 10 * np.log10(power)


# Amplitude for unequal arcs, and the explicit sum of round-trip echoes.
for _ in range(40):
    t1, t2 = rng.uniform(0.2, 0.98, 2)
    a = rng.uniform(0.5, 1.0)
    phi = rng.uniform(-np.pi, np.pi)
    split = rng.uniform(0.1, 0.9)
    arc1 = a**split * np.exp(1j * phi * split)
    arc2 = a**(1 - split) * np.exp(1j * phi * (1 - split))
    s = network(coupler(t1), coupler(t2), arc1, arc2)[0]
    x = t2 * a * np.exp(1j * phi)
    echoes = t1 - (1 - t1**2) * x * np.sum((t1 * x)**np.arange(2000))
    assert abs(s - formula(t1, t2, a, phi)) < 1e-11
    assert abs(s - echoes) < 1e-11

# The least through power over all phases lies at resonance.
phases = np.linspace(-np.pi, np.pi, 401)
for _ in range(8):
    t1, t2 = rng.uniform(0.2, 0.98, 2)
    a = rng.uniform(0.5, 1.0)
    power = np.array([abs(half_ring(coupler(t1), coupler(t2), a, q)[0])**2
                      for q in phases])
    assert np.argmin(power) == 200
    p = t2 * a
    assert abs(power[200] - ((t1 - p) / (1 - t1 * p))**2) < 1e-11

# Find the null numerically, with lossless and with uniformly lossy couplers.
for lossless in (True, False):
    for _ in range(10):
        t2, a = rng.uniform(0.6, 0.98, 2)
        g1, g2 = (1.0, 1.0) if lossless else rng.uniform(0.9, 0.99, 2)

        def resonant_field(t):
            return half_ring(g1 * coupler(t), g2 * coupler(t2), a, 0)[0].real

        root = brentq(resonant_field, 0.01, 0.9999, xtol=1e-13)
        assert abs(root - g1 * g2 * t2 * a) < 1e-10

# A general unitary input coupler only shifts the resonance phase.
for _ in range(10):
    t = rng.uniform(0.3, 0.8)
    t2 = rng.uniform(0.85, 0.98)
    k = np.sqrt(1 - t**2)
    u, v, w = rng.uniform(-np.pi, np.pi, 3)
    general = np.exp(1j * u) * np.array(
        [[t * np.exp(1j * v), k * np.exp(1j * w)],
         [-k * np.exp(-1j * w), t * np.exp(-1j * v)]])
    phi = -np.angle(general[1, 1])
    assert abs(half_ring(general, coupler(t2), t / t2, phi)[0]) < 1e-11

# A lossless network with backscattering must conserve total power.
test_fields = half_ring(coupler(0.8), coupler(0.9), 1.0, 0.3, 0.2)
assert abs(np.sum(abs(test_fields[[0, 2, 4, 6]])**2) - 1) < 1e-11

# Worked silicon ring: rough typical parameters.
radius_um, loss_db_cm, group_index, drop_coupling = 10.0, 3.0, 4.2, 0.02
wavelength = 1550.0                         # nm
length = 2 * np.pi * radius_um * 1e3        # nm
order = round(2.4 * length / wavelength)
index0 = order * wavelength / length
a = 10**(-loss_db_cm * length * 1e-7 / 20)
t2 = np.sqrt(1 - drop_coupling)
c2 = coupler(t2)
t1 = brentq(lambda t: half_ring(coupler(t), c2, a, 0)[0].real,
            0.5, 0.99999, xtol=1e-14)
assert abs(t1 - t2 * a) < 1e-11
c1 = coupler(t1)
input_coupling = 1 - t1**2


def phase(lam, index_shift=0.0):
    index = index0 + (index0 - group_index) * (lam / wavelength - 1)
    return 2 * np.pi * (index + index_shift) * length / lam


def through(lam, index_shift=0.0):
    return abs(half_ring(c1, c2, a, phase(lam, index_shift))[0])**2


fields = half_ring(c1, c2, a, phase(wavelength))
null_power = abs(fields[0])**2
drop_power = abs(fields[2])**2
buildup = abs(fields[1])**2
dissipated = (buildup + abs(fields[3])**2) * (1 - a)
assert null_power < 1e-18
assert abs(drop_power + dissipated - 1) < 1e-9
assert abs(buildup * input_coupling - 1) < 1e-9
assert abs(drop_power - drop_coupling * a / input_coupling) < 1e-9

right = brentq(lambda q: through(q) - 0.5, wavelength, wavelength + 0.3)
left = brentq(lambda q: through(q) - 0.5, wavelength - 0.3, wavelength)
fwhm = right - left
x = t1 * t2 * a
fwhm_formula = wavelength**2 * (1 - x) / (
    np.pi * group_index * length * np.sqrt(x))
assert abs(fwhm / fwhm_formula - 1) < 2e-3  # small-angle approximation
next_line = brentq(lambda q: phase(q) - 2 * np.pi * (order - 1),
                   wavelength + 1, wavelength + 20)
spacing = next_line - wavelength
# The usual spacing formula drops a relative term of one over the group order.
assert abs(spacing / (wavelength**2 / (group_index * length)) - 1) < 0.01

equal_power = abs(half_ring(c2, c2, a, 0)[0])**2

# Neglected effects; their strengths are rough typical values, except that the
# thermal resistance is four to five times that of an ordinary oxide-clad ring,
# so the self-heating is overestimated for such a ring by the same factor.
excess_db = 0.01
g = 10**(-excess_db / 20)
excess_power = abs(half_ring(g * c1, g * c2, a, 0)[0])**2
reflectivity = 1e-5
scatter_field = half_ring(c1, c2, a, 0, np.sqrt(reflectivity))[0]
scatter_estimate = t1**3 * reflectivity / input_coupling**2
# The dropped terms, each one or two percent here, partly cancel.
assert abs(scatter_field / scatter_estimate - 1) < 0.05
coupling_error = 0.05
wrong_t1 = np.sqrt(1 - input_coupling * (1 + coupling_error))
error_power = abs(half_ring(coupler(wrong_t1), c2, a, 0)[0])**2
coupling_slope = 0.01                       # relative change per nm
scale = 1 + coupling_slope * spacing
next_power = abs(half_ring(coupler(np.sqrt(1 - input_coupling * scale)),
                           coupler(np.sqrt(1 - drop_coupling * scale)),
                           a, phase(next_line))[0])**2

index_per_k = 1.8e-4
drift = brentq(lambda q: phase(q, index_per_k) - 2 * np.pi * order,
               wavelength - 1, wavelength + 1) - wavelength
assert abs(drift / (wavelength * index_per_k / group_index) - 1) < 1e-6
thermal = []
for kelvin in (0.1, 1.0):
    value = through(wavelength, kelvin * index_per_k)
    delta = kelvin * drift
    lorentz = 4 * delta**2 / (fwhm**2 + 4 * delta**2)
    assert abs(value / lorentz - 1) < 0.01  # near-resonance approximation
    thermal.append(value)

input_mw, area_um2, tpa_m_w = 0.01, 0.1, 5e-12
lifetime_ns, carrier_cross_m2, thermal_k_w = 1.0, 1.45e-21, 3e4
intensity = input_mw * 1e-3 * buildup / (area_um2 * 1e-12)
tpa_loss = tpa_m_w * intensity              # 1/m
photon_energy = h * c / (wavelength * 1e-9)
carriers = tpa_m_w * intensity**2 * lifetime_ns * 1e-9 / (2 * photon_energy)
carrier_loss = carriers * carrier_cross_m2  # 1/m
hot_a = a * np.exp(-(tpa_loss + carrier_loss) * length * 1e-9 / 2)
nonlinear_power = abs(half_ring(c1, c2, hot_a, 0)[0])**2
heating = input_mw * 1e-3 * dissipated * thermal_k_w
to_db_cm = 10 / np.log(10) / 100

print(f"Ring radius: {radius_um:.1f} um")
print(f"Ring circumference: {length / 1e3:.3f} um")
print(f"Waveguide loss: {loss_db_cm:.1f} dB/cm")
print(f"Resonance wavelength: {wavelength:.1f} nm")
print(f"Resonance order: {order} (no unit)")
print(f"Effective index: {index0:.4f} (no unit)")
print(f"Group index: {group_index:.2f} (no unit)")
print(f"Round-trip field transmission a: {a:.6f} (no unit)")
print(f"Drop power coupling k2^2: {drop_coupling:.5f} (no unit)")
print(f"Drop self-coupling t2: {t2:.6f} (no unit)")
print(f"Required input self-coupling t1: {t1:.6f} (no unit)")
print(f"Required input power coupling k1^2: {input_coupling:.5f} (no unit)")
print(f"Through power at null, rounding level: {null_power:.1e} of input")
print(f"Drop power at null: {drop_power:.4f} of input")
print(f"Dissipated power at null: {dissipated:.4f} of input")
print(f"Ring power after input coupler: {buildup:.2f} times input")
print(f"Full width at half depth: {fwhm:.5f} nm")
print(f"Width from formula: {fwhm_formula:.5f} nm")
print(f"Loaded Q: {wavelength / fwhm:.0f} (no unit)")
print(f"Spacing to next longer resonance: {spacing:.3f} nm")
print(f"Equal couplers, resonant through power: {equal_power:.5f} of input")
print(f"Equal couplers, resonant through level: {db(equal_power):.2f} dB")
print(f"Excess loss assumed per coupler: {excess_db:.3f} dB")
print(f"Through level with coupler loss: {db(excess_power):.2f} dB")
print(f"Backscattered power assumed per pass: {reflectivity:.1e} (no unit)")
print(f"Through level with backscatter: {db(abs(scatter_field)**2):.2f} dB")
print(f"Backscatter level from estimate: {db(scatter_estimate**2):.2f} dB")
print(f"Input power-coupling error assumed: {100 * coupling_error:.1f} %")
print(f"Through level with coupling error: {db(error_power):.2f} dB")
print(f"Coupling dispersion assumed: {100 * coupling_slope:.1f} %/nm")
print(f"Through level at next resonance: {db(next_power):.2f} dB")
print(f"Thermal index slope assumed: {index_per_k:.2e} 1/K")
print(f"Thermal resonance drift: {drift:.4f} nm/K")
print(f"Fixed laser, 0.1 K drift, through power: {thermal[0]:.4f} of input")
print(f"Fixed laser, 0.1 K drift, through level: {db(thermal[0]):.2f} dB")
print(f"Fixed laser, 1 K drift, through power: {thermal[1]:.4f} of input")
print(f"Input power for nonlinear estimates: {input_mw:.3f} mW")
print(f"Mode area assumed: {area_um2:.2f} um2")
print(f"Two-photon coefficient assumed: {tpa_m_w:.1e} m/W")
print(f"Added two-photon loss: {tpa_loss * to_db_cm:.2e} dB/cm")
print(f"Carrier lifetime assumed: {lifetime_ns:.1f} ns")
print(f"Carrier cross section assumed: {carrier_cross_m2 * 1e4:.2e} cm2")
print(f"Added loss from two-photon-generated carriers: {carrier_loss * to_db_cm:.2e} dB/cm")
print(f"Through level with nonlinear loss: {db(nonlinear_power):.1f} dB")
print(f"Thermal resistance assumed: {thermal_k_w:.1e} K/W")
print(f"Self-heating if all lost light is absorbed: {heating:.4f} K")
print(f"Resonance shift from that heating: {heating * drift:.5f} nm")
print("tests ok")
```

Printed output:

```
Ring radius: 10.0 um
Ring circumference: 62.832 um
Waveguide loss: 3.0 dB/cm
Resonance wavelength: 1550.0 nm
Resonance order: 97 (no unit)
Effective index: 2.3929 (no unit)
Group index: 4.20 (no unit)
Round-trip field transmission a: 0.997832 (no unit)
Drop power coupling k2^2: 0.02000 (no unit)
Drop self-coupling t2: 0.989949 (no unit)
Required input self-coupling t1: 0.987803 (no unit)
Required input power coupling k1^2: 0.02424 (no unit)
Through power at null, rounding level: 3.4e-24 of input
Drop power at null: 0.8231 of input
Dissipated power at null: 0.1769 of input
Ring power after input coupler: 41.25 times input
Full width at half depth: 0.07113 nm
Width from formula: 0.07113 nm
Loaded Q: 21792 (no unit)
Spacing to next longer resonance: 9.158 nm
Equal couplers, resonant through power: 0.00941 of input
Equal couplers, resonant through level: -20.26 dB
Excess loss assumed per coupler: 0.010 dB
Through level with coupler loss: -21.34 dB
Backscattered power assumed per pass: 1.0e-05 (no unit)
Through level with backscatter: -35.74 dB
Backscatter level from estimate: -35.70 dB
Input power-coupling error assumed: 5.0 %
Through level with coupling error: -32.15 dB
Coupling dispersion assumed: 1.0 %/nm
Through level at next resonance: -42.33 dB
Thermal index slope assumed: 1.80e-04 1/K
Thermal resonance drift: 0.0664 nm/K
Fixed laser, 0.1 K drift, through power: 0.0337 of input
Fixed laser, 0.1 K drift, through level: -14.72 dB
Fixed laser, 1 K drift, through power: 0.7772 of input
Input power for nonlinear estimates: 0.010 mW
Mode area assumed: 0.10 um2
Two-photon coefficient assumed: 5.0e-12 m/W
Added two-photon loss: 8.96e-04 dB/cm
Carrier lifetime assumed: 1.0 ns
Carrier cross section assumed: 1.45e-17 cm2
Added loss from two-photon-generated carriers: 2.09e-05 dB/cm
Through level with nonlinear loss: -91.4 dB
Thermal resistance assumed: 3.0e+04 K/W
Self-heating if all lost light is absorbed: 0.0531 K
Resonance shift from that heating: 0.00352 nm
tests ok
```
